# Crossover to cubic scaling and halo limits in real-space eigensolvers: a numerical check

```python
# Result under test: costs of one eigensolver cycle on a real-space grid.
#   stencil          n_H (12N+1) N_g M          (quadratic in atom number A)
#   projectors       4 n_H p s A M              (quadratic)
#   orthonormalise   N_g M(2M+1) + (M^3-M)/3    (cubic for large A)
# Equal times near M* = (kappa n_H w - 1)/2, w = 12N+1+4 p s/g.
# Halo-to-volume ratio of a cubic block with n points per edge: 6N/n.
# N: stencil half-width; N_g = g A: grid points; M = b A: orbitals;
# p: projectors per atom; s: points per projector; n_H: Hamiltonian
# applications per cycle; kappa: operation rate of orthonormalisation
# divided by that of the Hamiltonian application.
import math
import numpy as np
from scipy.optimize import brentq


class Num:
    """Real number that counts every arithmetic operation made with it."""
    __slots__ = ("v",)
    flops = 0

    def __init__(self, v):
        self.v = float(v)

    def __add__(self, o):
        Num.flops += 1
        return Num(self.v + o.v)

    def __sub__(self, o):
        Num.flops += 1
        return Num(self.v - o.v)

    def __mul__(self, o):
        Num.flops += 1
        return Num(self.v * o.v)

    def __truediv__(self, o):
        Num.flops += 1
        return Num(self.v / o.v)

    def root(self):
        Num.flops += 1
        return Num(math.sqrt(self.v))


def wrap(a):
    a = np.asarray(a, dtype=float)
    out = np.empty(a.size, dtype=object)
    for i, x in enumerate(a.ravel()):
        out[i] = Num(x)
    return out.reshape(a.shape)


def values(a):
    return np.array([x.v for x in a.ravel()]).reshape(a.shape)


def counted(function, *args):
    Num.flops = 0
    result = function(*args)
    return result, Num.flops


def second_derivative_coefficients(N):
    f = math.factorial
    c = [2 * (-1) ** (j + 1) * f(N) ** 2 / (j * j * f(N - j) * f(N + j))
         for j in range(1, N + 1)]
    return [-2 * sum(c)] + c


def apply_stencil(psi, diagonal, side):
    out = psi * diagonal
    for axis in range(3):
        for j, c in enumerate(side, start=1):
            for sign in (1, -1):
                out = out + np.roll(psi, sign * j, axis) * c
    return out


def dot(a, b):
    total = a[0] * b[0]
    for x, y in zip(a[1:], b[1:]):
        total = total + x * y
    return total


def add_projectors(out, psi, projectors):
    for index, chi, strength in projectors:
        amplitude = dot(chi, psi[index]) * strength
        out[index] = out[index] + chi * amplitude
    return out


def orthonormalise(psi):
    M = psi.shape[1]
    S = [[dot(psi[:, i], psi[:, j]) for j in range(i + 1)] for i in range(M)]
    L = [[None] * M for _ in range(M)]
    for j in range(M):
        for i in range(j, M):
            t = S[i][j]
            for k in range(j):
                t = t - L[i][k] * L[j][k]
            L[i][j] = t.root() if i == j else t / L[j][j]
    phi = np.empty_like(psi)
    for j in range(M):
        column = psi[:, j]
        for k in range(j):
            column = column - phi[:, k] * L[j][k]
        phi[:, j] = column / L[j][j]
    return phi


rng = np.random.default_rng(5)

# Stencil: numerical result on a plane wave, and counted work per point
stencil_work = {}
for N in (1, 2, 4, 8):
    size = 2 * N + 2
    c = second_derivative_coefficients(N)
    k = 2 * math.pi / size
    wave = np.cos(k * np.arange(size))[:, None, None] * np.ones((size,) * 3)
    potential = rng.random((size,) * 3)
    diag = wrap(potential - 1.5 * c[0])
    side = [Num(-0.5 * x) for x in c[1:]]
    out, flops = counted(apply_stencil, wrap(wave), diag, side)
    error = np.abs(values(out) - (0.5 * k * k + potential) * wave).max()
    assert error < 0.5 * k * k * k ** (2 * N) / 12
    stencil_work[N] = flops / size ** 3
    assert stencil_work[N] == 12 * N + 1

# Projectors: dense-matrix result and counted work
points, support, n_proj = 80, 23, 5
psi0 = rng.normal(size=points)
dense = np.zeros((points, points))
projectors = []
for _ in range(n_proj):
    idx = rng.choice(points, support, replace=False)
    chi0, d = rng.normal(size=support), rng.normal()
    dense[np.ix_(idx, idx)] += d * np.outer(chi0, chi0)
    projectors.append((idx, wrap(chi0), Num(d)))
out, flops = counted(add_projectors, wrap(np.zeros(points)), wrap(psi0),
                     projectors)
assert np.allclose(values(out), dense @ psi0, atol=1e-10)
assert flops == 4 * support * n_proj

# Orthonormalisation: numerical result and counted work


def orth_formula(Ng, M):
    return Ng * M * (2 * M + 1) + (M ** 3 - M) / 3


for Ng, M in ((40, 3), (60, 7), (90, 12)):
    phi, flops = counted(orthonormalise, wrap(rng.normal(size=(Ng, M))))
    assert np.allclose(values(phi).T @ values(phi), np.eye(M), atol=1e-10)
    assert abs(flops - orth_formula(Ng, M)) < 1e-6

# Complete counted cycles on growing small systems locate the crossover
# (64 points, one orbital and one 7-point projector per atom, N = 1)
small_w = 12 * 1 + 1 + 4 * 7 / 64
small_results = []
for n_H in (1, 2):
    predicted = (n_H * small_w - 1) / 2
    first = None
    for A in range(1, 25):
        shape = (4, 4, 4 * A)
        Ng = 64 * A
        orbitals = wrap(rng.normal(size=(Ng, A)))
        c = second_derivative_coefficients(1)
        diag, side = wrap(np.full(shape, -1.5 * c[0])), [Num(-0.5 * c[1])]
        projectors = []
        for a in range(A):
            z = 4 * a + 1
            pts = [(1, 1, z), (0, 1, z), (2, 1, z), (1, 0, z), (1, 2, z),
                   (1, 1, z - 1), (1, 1, z + 1)]
            idx = np.array([np.ravel_multi_index(q, shape) for q in pts])
            projectors.append((idx, wrap(np.ones(7)), Num(0.1)))
        Num.flops = 0
        for m in range(A):
            state = orbitals[:, m]
            for _ in range(n_H):
                new = apply_stencil(state.reshape(shape), diag, side).ravel()
                state = add_projectors(new, state, projectors)
        operator_count = Num.flops
        _, orth_count = counted(orthonormalise, orbitals)
        if orth_count > operator_count:
            first = A
            break
    assert first == math.ceil(predicted)
    small_results.append((n_H, predicted, first))

# Model parameters of the worked example
volume, h, b, p, r_c, N = 125.0, 0.5, 2, 4, 2.0, 4
g = volume / h ** 3
s = 4 * math.pi / 3 * (r_c / h) ** 3
f = s / g
w = 12 * N + 1 + 4 * p * f

# Mean number of grid points in a sphere, counted over atom positions
offset = (np.arange(10) + 0.5) / 10
reach = int(r_c / h) + 2
d2 = (np.arange(-reach, reach + 1)[None, :] - offset[:, None]).ravel() ** 2
inside = (d2[:, None, None] + d2[None, :, None] + d2[None, None, :]
          <= (r_c / h) ** 2)
s_counted = inside.sum() / offset.size ** 3
assert abs(s_counted / s - 1) < 0.005


def cycle(A, n_H):
    M, Ng = b * A, g * A
    return (n_H * (12 * N + 1) * Ng * M, 4 * n_H * p * s * A * M,
            orth_formula(Ng, M))


print(f"volume per atom {volume:.0f} bohr^3, spacing {h} bohr")
print(f"grid points per atom g = {g:.0f}, orbitals per atom b = {b}")
print(f"projectors per atom p = {p}, radius {r_c} bohr, half-width N = {N}")
print(f"points per projector: formula {s:.2f}, counted mean {s_counted:.2f}")
print(f"projector volume fraction f = {f:.4f}")
print(f"stencil work {12*N+1} operations per point and orbital")
print(f"projector work {4*p*f:.3f} operations per point and orbital")
print(f"total w = {w:.3f} operations per point and orbital")
for n_H, predicted, first in small_results:
    print(f"small counted system, n_H={n_H}: predicted crossover "
          f"{predicted:.2f} atoms, first cubic-dominated size {first} atoms")
print("operations per cycle, n_H = 10: stencil, projector, orthonormalise")
for A in (10, 100, 1000):
    st, pr, orth = cycle(A, 10)
    print(f"  A={A:5d} atoms: {st:.3e} {pr:.3e} {orth:.3e}; "
          f"orthonormalise share {100*orth/(st+pr+orth):.1f} %")

for n_H, kappa in ((1, 1), (10, 1), (10, 10)):
    def difference(A):
        st, pr, orth = cycle(A, n_H)
        return kappa * (st + pr) - orth
    A_full = brentq(difference, 1, 1e6)
    M_est = (kappa * n_H * w - 1) / 2
    assert abs(A_full * b / M_est - 1) < 1e-3
    print(f"crossover n_H={n_H}, kappa={kappa}: M* = {M_est:.1f} orbitals, "
          f"A* = {M_est/b:.1f} atoms (full count {A_full:.1f})")


def log_time(log_A):
    st, pr, orth = cycle(math.exp(log_A), 10)
    return math.log(st + pr + orth / 10)


for x in (0.1, 1.0, 9.0):
    u, step = math.log(x * A_full), 1e-4
    slope = (log_time(u + step) - log_time(u - step)) / (2 * step)
    assert abs(slope - (2 + x / (1 + x))) < 0.005
    print(f"local exponent at A/A* = {x}: {slope:.3f} (n_H=10, kappa=10)")


def star_halo(shape, N):
    """Mark each outside point read by the star stencil on a block."""
    mask = np.zeros([n + 2 * N for n in shape], dtype=bool)
    core = [slice(N, N + n) for n in shape]
    for axis in range(3):
        for shift in range(-N, N + 1):
            moved = list(core)
            moved[axis] = slice(N + shift, N + shift + shape[axis])
            mask[tuple(moved)] = True
    mask[tuple(core)] = False
    return mask


for width in (1, 2, 4, 6):
    for n in (2, 3, 4, 7, 12):
        mask = star_halo((n, n, n), width)
        assert abs(mask.sum() / n ** 3 - 6 * width / n) < 1e-12
        owners = np.unique((np.argwhere(mask) - width) // n, axis=0)
        assert len(owners) == 6 * math.ceil(width / n)
box = (5, 8, 11)
assert abs(star_halo(box, 3).sum() / math.prod(box)
           - 2 * 3 * sum(1 / n for n in box)) < 1e-12
shapes = [(2 ** i, 2 ** j, 2 ** (12 - i - j)) for i in range(13)
          for j in range(i, 13 - i) if 12 - i - j >= j]
best = min(shapes, key=lambda q: star_halo(q, N).sum())
assert best == (16, 16, 16)

atoms = 1000
Ng = g * atoms
edge = round(Ng ** (1 / 3))
assert edge ** 3 == round(Ng)
print(f"cell of {atoms} atoms: {edge} grid points per edge, "
      f"{edge*h:.0f} bohr per edge")
print("domains, edge n, halo/volume, extra storage if fully padded/volume")
for split in (2, 4, 5, 10):
    n = edge // split
    mask = star_halo((n, n, n), N)
    ratio = mask.sum() / n ** 3
    assert abs(ratio - 6 * N / n) < 1e-12
    print(f"  {split**3:5d} {n:4d} {ratio:.3f} {mask.size/n**3-1:.3f}")

eta = 0.5
n_min = next(n for n in range(1, 200)
             if star_halo((n, n, n), N).sum() <= eta * n ** 3)
assert n_min == math.ceil(6 * N / eta)
print(f"halo/volume limit {eta}: smallest edge {n_min} points, "
      f"{n_min**3/g:.1f} atoms per domain")
print(f"upper bound on cubic domains for {atoms} atoms: "
      f"{Ng*(eta/(6*N))**3:.2f}")

rho = 100
print(f"break-even edge if one transfer takes as long as {rho} operations")
for width in (1, 2, 4, 8):
    n_even = next(n for n in range(1, 200)
                  if rho * star_halo((n, n, n), width).sum()
                  <= stencil_work[width] * n ** 3)
    estimate = 6 * width * rho / (12 * width + 1)
    assert n_even == math.ceil(estimate - 1e-9)
    print(f"  N={width}: formula {estimate:.2f} points, "
          f"first integer edge by enumeration {n_even} points")

print("tests ok")
```

Running it gives:

```
volume per atom 125 bohr^3, spacing 0.5 bohr
grid points per atom g = 1000, orbitals per atom b = 2
projectors per atom p = 4, radius 2.0 bohr, half-width N = 4
points per projector: formula 268.08, counted mean 268.10
projector volume fraction f = 0.2681
stencil work 49 operations per point and orbital
projector work 4.289 operations per point and orbital
total w = 53.289 operations per point and orbital
small counted system, n_H=1: predicted crossover 6.22 atoms, first cubic-dominated size 7 atoms
small counted system, n_H=2: predicted crossover 12.94 atoms, first cubic-dominated size 13 atoms
operations per cycle, n_H = 10: stencil, projector, orthonormalise
  A=   10 atoms: 9.800e+07 8.579e+06 8.203e+06; orthonormalise share 7.1 %
  A=  100 atoms: 9.800e+09 8.579e+08 8.023e+09; orthonormalise share 42.9 %
  A= 1000 atoms: 9.800e+11 8.579e+10 8.005e+12; orthonormalise share 88.2 %
crossover n_H=1, kappa=1: M* = 26.1 orbitals, A* = 13.1 atoms (full count 13.1)
crossover n_H=10, kappa=1: M* = 265.9 orbitals, A* = 133.0 atoms (full count 132.9)
crossover n_H=10, kappa=10: M* = 2664.0 orbitals, A* = 1332.0 atoms (full count 1331.5)
local exponent at A/A* = 0.1: 2.091 (n_H=10, kappa=10)
local exponent at A/A* = 1.0: 2.500 (n_H=10, kappa=10)
local exponent at A/A* = 9.0: 2.900 (n_H=10, kappa=10)
cell of 1000 atoms: 100 grid points per edge, 50 bohr per edge
domains, edge n, halo/volume, extra storage if fully padded/volume
      8   50 0.480 0.561
     64   25 0.960 1.300
    125   20 1.200 1.744
   1000   10 2.400 4.832
halo/volume limit 0.5: smallest edge 48 points, 110.6 atoms per domain
upper bound on cubic domains for 1000 atoms: 9.04
break-even edge if one transfer takes as long as 100 operations
  N=1: formula 46.15 points, first integer edge by enumeration 47 points
  N=2: formula 48.00 points, first integer edge by enumeration 48 points
  N=4: formula 48.98 points, first integer edge by enumeration 49 points
  N=8: formula 49.48 points, first integer edge by enumeration 50 points
tests ok
```
